# Lowest-order expansion of the inelastic current

## Premises and conventions

I take a device region with a finite set of orthonormal orbitals, joined to a left and a right electrode. A single vibrational mode of energy $\Omega=\hbar\omega$ couples to the device electrons through $M(b+b^\dagger)$, where $M$ is a Hermitian matrix with the dimension of energy. My premises are these.

1. The broadening matrices $\Gamma_L,\Gamma_R$ are independent of energy, and so is the retarded function over the energies that contribute. With energies measured from the Fermi level,
$$G=\left[-H_0+\tfrac{i}{2}(\Gamma_L+\Gamma_R)\right]^{-1},\qquad G^r=G,\quad G^a=G^\dagger .$$
2. $H_0$, $M$ and the $\Gamma$'s do not depend on bias. The static mean-field (Hartree) term of the mode is held at its zero-bias value and counted in $H_0$.
3. The mode is sharp and has a fixed mean occupation $N$.
4. The two spin directions are degenerate and $M$ does not flip spin.
5. I keep terms up to order $M^2$.

With $e>0$, the chemical potentials are $\mu_L=eV$ and $\mu_R=0$. I count $I$ positive when electrons flow from left to right. The Fermi functions are $f_\alpha(E)=f(E-\mu_\alpha)$ with $f(E)=1/(e^{\beta E}+1)$ and $\beta=1/k_BT$. The conductance quantum is $G_0=2e^2/h$.

The spectral functions are $A_\alpha=G\Gamma_\alpha G^\dagger$ and $A=A_L+A_R$. From $G-G^\dagger=G\left[(G^\dagger)^{-1}-G^{-1}\right]G^\dagger=-iG(\Gamma_L+\Gamma_R)G^\dagger$ I get
$$A=i(G-G^\dagger).$$

## Step 1: the current before expansion

To keep signs visible I write lesser and greater functions through Hermitian matrices: $G^<=i\,n(E)$ and $G^>=-i\,p(E)$ for filled and empty states, and $\Sigma^<_{ph}=iS^{in}$, $\Sigma^>_{ph}=-iS^{out}$ for the mode. The electrode self-energies are $\Sigma_\alpha^<=if_\alpha\Gamma_\alpha$ and $\Sigma_\alpha^>=-i(1-f_\alpha)\Gamma_\alpha$.

The Meir–Wingreen formula at the left contact is
$$I=\frac{2e}{h}\int dE\,\mathrm{Tr}\left[\Sigma_L^<G^>-\Sigma_L^>G^<\right]
=\frac{2e}{h}\int dE\,\mathrm{Tr}\,\Gamma_L\left[f_Lp-(1-f_L)n\right].$$

Let $\mathbf G$ be the retarded function with the mode included. The Keldysh equations give
$$n=\mathbf G\left[f_L\Gamma_L+f_R\Gamma_R+S^{in}\right]\mathbf G^\dagger,$$
$$p=\mathbf G\left[(1-f_L)\Gamma_L+(1-f_R)\Gamma_R+S^{out}\right]\mathbf G^\dagger .$$
The $\Gamma_L$ terms cancel in the current. The $\Gamma_R$ terms combine through $f_L(1-f_R)-(1-f_L)f_R=f_L-f_R$. Hence
$$I=\frac{2e}{h}\int dE\,\mathrm{Tr}\,\Gamma_L\mathbf G\left[(f_L-f_R)\Gamma_R+f_LS^{out}-(1-f_L)S^{in}\right]\mathbf G^\dagger. \tag{1}$$

## Step 2: the self-energy of the mode

The free phonon functions are
$$D^<(\epsilon)=-2\pi i\left[N\delta(\epsilon-\Omega)+(N+1)\delta(\epsilon+\Omega)\right],$$
$$D^>(\epsilon)=-2\pi i\left[(N+1)\delta(\epsilon-\Omega)+N\delta(\epsilon+\Omega)\right].$$
At order $M^2$ the exchange (Fock) diagram is $\Sigma^{\lessgtr}_{ph}(E)=i\int\frac{d\epsilon}{2\pi}\,M D^{\lessgtr}(\epsilon)G^{\lessgtr}(E-\epsilon)M$, evaluated with the uncoupled functions $n=f_LA_L+f_RA_R$ and $p=A-n$. Therefore
$$S^{in}(E)=M\left[(N+1)n(E+\Omega)+Nn(E-\Omega)\right]M,$$
$$S^{out}(E)=M\left[(N+1)p(E-\Omega)+Np(E+\Omega)\right]M .$$

Their sum is the broadening $\Gamma_{ph}=i(\Sigma^r-\Sigma^a)$. Replacing $p$ by $A-n$,
$$\Gamma_{ph}(E)=M\Big[(2N+1)A+\sum_\alpha A_\alpha g_\alpha(E)\Big]M,\qquad g_\alpha(E)=f_\alpha(E+\Omega)-f_\alpha(E-\Omega). \tag{2}$$

The retarded self-energy follows from the broadening by causality,
$$\Sigma^r(E)=\int\frac{dE'}{2\pi}\frac{\Gamma_{ph}(E')}{E-E'+i0}.$$
The first term of (2) needs care, because its Hermitian partner depends on spectral weight far from the Fermi level. Before $G$ is set constant, that term is $M[(N+1)A(E-\Omega)+NA(E+\Omega)]M$. Its retarded partner is $M[(N+1)G(E-\Omega)+NG(E+\Omega)]M$, which becomes $(2N+1)MGM$ for constant $G$. The Hermitian part, $(2N+1)M(G+G^\dagger)M/2$, depends neither on $E$ nor on $V$. I absorb it in $H_0$; this alters the $M^2$ coefficients below at order $M^4$.

What remains is
$$\Sigma^r=P-\tfrac{i}{2}\Gamma_{ph},\qquad P(E)=M\sum_\alpha A_\alpha h_\alpha(E)\,M,\qquad h_\alpha(E)=\frac{1}{2\pi}\,\mathrm{PV}\!\!\int dE'\frac{g_\alpha(E')}{E-E'}. \tag{3}$$

## Step 3: collecting order $M^2$

The Dyson equation gives $\mathbf G=G+G\Sigma^rG$ to this order. Define
$$\tilde A_L=G^\dagger\Gamma_LG .$$
Cyclic permutation in the first term of (1) yields
$$\mathrm{Tr}[\Gamma_L\mathbf G\Gamma_R\mathbf G^\dagger]=\mathcal T+\mathrm{Tr}\,\tilde A_L\left[\Sigma^rG\Gamma_R+\Gamma_RG^\dagger\Sigma^{r\dagger}\right],\qquad \mathcal T=\mathrm{Tr}[\Gamma_LG\Gamma_RG^\dagger].$$
Since $\int(f_L-f_R)dE=eV$, the zeroth order is $G_0V\mathcal T$.

I insert $\Sigma^r=P-\frac i2\Gamma_{ph}$ and use $G$ in place of $\mathbf G$ around $S^{in}$ and $S^{out}$, which are already of order $M^2$. The correction has three parts:
$$\delta I=\frac{2e}{h}\int dE\;\mathrm{Tr}\,\tilde A_L\Big\{(f_L-f_R)\,\tfrac i2\left[\Gamma_RG^\dagger\Gamma_{ph}-\mathrm{h.c.}\right]+\left[f_LS^{out}-(1-f_L)S^{in}\right]+(f_L-f_R)\left[\Gamma_RG^\dagger P+\mathrm{h.c.}\right]\Big\}. \tag{4}$$
All matrices other than $\Gamma_{ph}$, $S^{in}$, $S^{out}$ and $P$ are constant, so three scalar energy integrals are left.

## Step 4: one integral for all thermal factors

For chemical potentials $x$ and $0$, the relation $f/(1-f)=e^{-\beta E}$, shifted to each chemical potential, gives
$$f(E)\,[1-f(E-x)]=e^{-\beta x}f(E-x)\,[1-f(E)].$$
Subtracting this from $f(E-x)[1-f(E)]$ leaves $f(E-x)-f(E)$, whose integral is $x$. Hence
$$W(x)\equiv\int dE\,f(E-x)[1-f(E)]=\frac{x}{1-e^{-\beta x}},\qquad W(x)-W(-x)=x. \tag{5}$$

**Broadening part.** A product integral with a third Fermi function of chemical potential $c$ is
$$\int(f_L-f_R)f(E-c)\,dE=eV-W(eV-c)+W(-c).$$
The function $g_\alpha$ is the difference of two such functions, with $c=\mu_\alpha-\Omega$ and $c=\mu_\alpha+\Omega$. For $\alpha=R$,
$$\int(f_L-f_R)g_R\,dE=-W(eV+\Omega)+W(\Omega)+W(eV-\Omega)-W(-\Omega).$$
For $\alpha=L$,
$$\int(f_L-f_R)g_L\,dE=-W(\Omega)+W(\Omega-eV)+W(-\Omega)-W(-eV-\Omega).$$
The second relation in (5) reduces both to $-eV+W(eV-\Omega)-W(-eV-\Omega)$. Because the two are equal, $A_L$ and $A_R$ recombine into $A$:
$$\int(f_L-f_R)\Gamma_{ph}\,dE=F(V)\,MAM,\qquad F(V)=2NeV+W(eV-\Omega)-W(-eV-\Omega). \tag{6}$$

**Scattering part.** In $\int[f_LS^{out}-(1-f_L)S^{in}]dE$ the coefficient of $MA_\alpha M$ is
$$(N+1)\left[W(eV-\mu_\alpha-\Omega)-W(\mu_\alpha-eV-\Omega)\right]+N\left[W(eV-\mu_\alpha+\Omega)-W(\mu_\alpha-eV+\Omega)\right].$$
For $\alpha=L$ it vanishes term by term. For $\alpha=R$ I use (5) on the second bracket, which becomes $2\mu_L-W(eV-\Omega)+W(-eV-\Omega)$ with $\mu_L=eV$. The sum is again $F(V)$. So this part integrates to $F(V)\,MA_RM$.

The first two parts of (4) therefore share one function of voltage:
$$I_s=\frac{2e}{h}F(V),\qquad
\kappa_s=\mathrm{Tr}\;G^\dagger\Gamma_LG\left\{MA_RM+\tfrac i2\left(\Gamma_RG^\dagger MAM-\mathrm{h.c.}\right)\right\}. \tag{7}$$

## Step 5: the Hermitian part

The identity $f(-E)=1-f(E)$ makes $g_R$ even, so its transform $h_R$ is odd. Also $h_L(E)=h_R(E-eV)$. Substituting $E\to eV-E$ maps $f_L-f_R$ onto itself and $h_L(E)$ onto $h_R(-E)=-h_R(E)$. Thus
$$\int(f_L-f_R)h_L\,dE=-\int(f_L-f_R)h_R\,dE .$$
The two spectral functions now enter with opposite signs, and the third part of (4) is $\kappa_aI_a$ with
$$I_a=\frac{2e}{h}\int(f_L-f_R)h_R\,dE,\qquad
\kappa_a=\mathrm{Tr}\;G^\dagger\Gamma_LG\left\{\Gamma_RG^\dagger M(A_R-A_L)M+\mathrm{h.c.}\right\}. \tag{8}$$

## Result

To order $M^2$, under the premises above,
$$\boxed{I=G_0V\mathcal T+\kappa_sI_s+\kappa_aI_a}$$

Both coefficients are dimensionless. From (6), $F(-V)=-F(V)$, so $I_s$ is odd in $V$. Replacing $V$ by $-V$ and $E$ by $-E$ in (8) leaves $I_a$ unchanged, so $I_a$ is even.

**Zero temperature, $N=0$.** Here $W(x)=x\,\theta(x)$. Then $F$ vanishes for $|eV|<\Omega$, equals $eV-\Omega$ above the positive threshold and $eV+\Omega$ below the negative one. Away from the thresholds,
$$\frac{dI_s}{dV}=G_0\,\theta(|eV|-\hbar\omega).$$

For the other function, $g_R=-1$ when $|E'|<\Omega$ and $g_R=0$ otherwise, which gives
$$h_R(E)=-\frac1{2\pi}\,\mathrm{PV}\!\!\int_{-\Omega}^{\Omega}\frac{dE'}{E-E'}=\frac1{2\pi}\ln\left|\frac{E-\Omega}{E+\Omega}\right| .$$
Since $I_a=\frac{2e}{h}\int_0^{eV}h_R\,dE$,
$$\frac{dI_a}{dV}=\frac{G_0}{2\pi}\ln\left|\frac{eV-\hbar\omega}{eV+\hbar\omega}\right| .$$
With $u=eV/\Omega$, integration from zero bias gives
$$I_a=\frac{G_0\Omega}{2\pi e}\left[(u-1)\ln|u-1|-(u+1)\ln|u+1|\right]. \tag{9}$$

## Check on one level

For a single orbital, write $\Gamma=\Gamma_L+\Gamma_R$ and $M=m$. Then $i(G^\dagger-G)=-\Gamma|G|^2$, and (7) becomes
$$\kappa_s=m^2|G|^2\,\mathcal T\left(1-\tfrac12\Gamma^2|G|^2\right).$$
For $\Gamma_L=\Gamma_R$ I have $\Gamma^2|G|^2=4\mathcal T$, so $\kappa_s=m^2|G|^2\mathcal T(1-2\mathcal T)$. The conductance step is upward for $\mathcal T<1/2$ and downward for $\mathcal T>1/2$. The positive term is the added inelastic channel; the negative one is the loss of elastic transmission through $\Gamma_{ph}$.

## Numerical illustration: a two-site bridge between Pt electrodes

I take a model memory cell in which a two-site defect in the oxide bridges two Pt electrodes. The matrices are
$$H_0=\begin{pmatrix}\varepsilon&-t\\-t&\varepsilon\end{pmatrix},\quad
\Gamma_L=\begin{pmatrix}\gamma_L&0\\0&0\end{pmatrix},\quad
\Gamma_R=\begin{pmatrix}0&0\\0&\gamma_R\end{pmatrix},\quad
M=\begin{pmatrix}0&m\\m&0\end{pmatrix}.$$
This $M$ describes a stretching mode that modulates the hopping between the sites. All parameters are assumed: $\varepsilon=$ 0.3 eV, $t=$ 0.6 eV, $\gamma_L=$ 1.0 eV, $\gamma_R=$ 0.6 eV, $m=$ 40 meV and $\hbar\omega=$ 50 meV. The results belong to this model. I set the temperature and $N$ to zero and the bias to $V=$ 60 mV, above the threshold.

Inverting the matrix for $G$ and evaluating the traces gives

- $\mathcal T=$ 0.923,
- $\kappa_s=$ −0.00567,
- $\kappa_a=$ −8.86 × 10⁻⁴.

The step at threshold is downward, because $\kappa_s<0$. The three contributions to the current are

| Term | Value (A) |
|---|---|
| $G_0V\mathcal T$ | 4.29 × 10⁻⁶ |
| $\kappa_sI_s$ | −4.40 × 10⁻⁹ |
| $\kappa_aI_a$ | 1.12 × 10⁻⁹ |

and their sum is $I=$ 4.288 × 10⁻⁶ A.

The change of differential conductance due to the mode, in units of $G_0$, is
$$\frac{1}{G_0}\frac{dI}{dV}-\mathcal T=\kappa_s+\frac{\kappa_a}{2\pi}\ln\left|\frac{eV-\hbar\omega}{eV+\hbar\omega}\right| .$$
It equals −0.00534 at $+$60 mV and −0.00601 at $-$60 mV. Half the sum of the two values returns $\kappa_s$. Half their difference is the logarithmic term at positive bias, 3.38 × 10⁻⁴, which is smaller in magnitude than the step. The unequal couplings make the drop shallower at positive than at negative bias in this model.